# Why the V1 Line Can Have a Weak Linear Stark Shift: a numerical check

```python
"""Linear Stark shift of the V1 line of the negative silicon vacancy in SiC.

Result under test: the shift is e*F*dz, with dz the change of the electron
centroid along c. For vanishing eta, four rigid dangling
bonds centred on the carbon nuclei give dz = 2L/3 (large), and coupling of
the excited electron to tetragonal e modes alone reduces this to 2*L*K/3, with
K = exp(-3*E_JT/(2*hw)), because each cubic t2 orbital has the same site
weights as the a1 orbital.

L: vacancy-carbon distance (nm); hw: phonon energy (eV); E_JT: Jahn-Teller
energy (eV); eta: energy of the axial site relative to the basal ones (eV);
F: field along +c (V/nm). Energies in eV, lengths in nm, electron charge -e.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

L = 0.205
ZPL = 1.44
HW = 0.060
EJT = 0.090
ETA = -0.050
FIELD = 0.01            # V/nm, equal to 0.1 MV/cm
BREAKDOWN = 3.0         # MV/cm, rough typical value
EPS_STATIC = 10.0       # rough typical value
TEMPERATURE = 10.0      # K

directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
sites = L * directions / np.sqrt(3)
c_axis = np.ones(3) / np.sqrt(3)
perp_axis = np.array([1, -1, 0]) / np.sqrt(2)
# columns: a1 and the cubic t2 orbitals x, y, z in the site basis
orbitals = np.column_stack([np.ones(4), directions]) / 2
z_op = orbitals.T @ np.diag(sites @ c_axis) @ orbitals
perp_op = orbitals.T @ np.diag(sites @ perp_axis) @ orbitals
axial_op = orbitals.T @ np.diag([1.0, 0, 0, 0]) @ orbitals


def phonon_space(modes, nmax):
    """Occupation numbers and coordinates q=(b+b^dagger)/sqrt(2)."""
    states = [s for s in itertools.product(range(nmax + 1), repeat=modes)
              if sum(s) <= nmax]
    states.sort(key=sum)
    index = {s: i for i, s in enumerate(states)}
    coords = []
    for m in range(modes):
        q = np.zeros((len(states), len(states)))
        for s, i in index.items():
            up = list(s)
            up[m] += 1
            j = index.get(tuple(up))
            if j is not None:
                q[i, j] = q[j, i] = np.sqrt(up[m] / 2)
        coords.append(q)
    return np.array([sum(s) for s in states], float), coords


def vibronic(ejt, eta, field=0.0, zpl=ZPL, nmax=18):
    """Full a1+t2 model; returns energies, states and phonon dimension."""
    quanta, (q1, q2) = phonon_space(2, nmax)
    n = len(quanta)
    electronic = np.diag([0.0] + [zpl + ejt] * 3)
    electronic = electronic + eta * axial_op + field * z_op
    h = np.kron(electronic, np.eye(n)) + np.kron(np.eye(4), np.diag(HW * quanta))
    g = np.sqrt(2 * ejt * HW)
    for k in range(3):
        angle = 2 * np.pi * k / 3
        block = slice((k + 1) * n, (k + 2) * n)
        h[block, block] -= g * (np.cos(angle) * q1 + np.sin(angle) * q2)
    energy, vectors = eigh(h)
    return energy, vectors, n


def mean(op, vector, n):
    v = vector.reshape(4, n)
    return float(np.sum(v * (op @ v)))


def centroid_change(ejt, eta, **kw):
    energy, vec, n = vibronic(ejt, eta, **kw)
    return mean(z_op, vec[:, n], n) - mean(z_op, vec[:, 0], n)


# --- many-electron quartet against one electron on four sites ---
hop = (ZPL + EJT) / 4
one_body = -hop * (np.ones((4, 4)) - np.eye(4)) + np.diag([ETA, 0, 0, 0])
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annih = []
for p in range(8):
    op = np.eye(1)
    for r in range(8):
        op = np.kron(op, parity if r < p else lower if r == p else np.eye(2))
    annih.append(op)
number = [a.T @ a for a in annih]
many = np.zeros((256, 256))
for spin in (0, 4):
    for i in range(4):
        for j in range(4):
            many += one_body[i, j] * annih[spin + i].T @ annih[spin + j]
for i in range(4):
    many += 3.0 * number[i] @ number[i + 4]
    for j in range(i):
        many += 1.2 * (number[i] + number[i + 4]) @ (number[j] + number[j + 4])
n_up = np.diag(sum(number[:4]))
n_down = np.diag(sum(number[4:]))
sector = np.where((n_up == 4) & (n_down == 1))[0]
many_levels = np.linalg.eigvalsh(many[np.ix_(sector, sector)])
site_levels = np.linalg.eigvalsh(one_body)
assert len(sector) == 4
assert np.allclose(many_levels - many_levels[0],
                   site_levels - site_levels[0], atol=1e-10)


# --- static centroid change against its closed form ---
def static_levels(eta):
    h = -hop * (np.ones((4, 4)) - np.eye(4)) + np.diag([eta, 0, 0, 0])
    energy, vec = np.linalg.eigh(h)
    sym = [k for k in range(4) if abs(vec[0, k]) > 1e-6]
    z = [vec[:, k] ** 2 @ (sites @ c_axis) for k in sym]
    e_level = [energy[k] for k in range(4) if k not in sym][0]
    return z[1] - z[0], e_level - energy[sym[1]]


for eta in (-1.2, -2 * hop, -0.3, ETA, 0.4):
    s = eta + 2 * hop
    formula = 4 * L / 3 * s / np.sqrt(s**2 + 12 * hop**2)
    assert abs(static_levels(eta)[0] - formula) < 1e-10
balance_split = static_levels(-2 * hop)[1]
static_dz = 2 * L / 3

# --- real-space densities from overlapping Gaussian lobes ---
line = np.linspace(-0.6, 0.6, 81)
grid = np.meshgrid(line, line, line, indexing="ij")
volume = (line[1] - line[0]) ** 3
z_grid = sum(grid) / np.sqrt(3)


def compare_densities(width):
    """Overlap, centroids (a1, cubic t2, static V1) and rearranged charges."""
    lobes = [np.exp(-sum((grid[k] - s[k]) ** 2 for k in range(3))
                    / (2 * width**2)) for s in sites]
    overlap = (lobes[0] * lobes[1]).sum() / (lobes[0] ** 2).sum()
    densities = []
    for coef in (orbitals[:, 0], orbitals[:, 1], orbitals[:, 1:].sum(axis=1)):
        rho = sum(c * g for c, g in zip(coef, lobes)) ** 2
        densities.append(rho / (rho.sum() * volume))
    centroids = [float((r * z_grid).sum() * volume) for r in densities]
    moved = [0.5 * np.abs(r - densities[0]).sum() * volume
             for r in densities[1:]]
    return overlap, centroids, moved


def moved_bound(s):
    """Largest charge that overlap alone can rearrange, a1 to cubic t2."""
    return 4 * s * (1 + s) / ((1 - s) * (1 + 3 * s))


width, broad_width = 0.07, 0.12
overlap, grid_z, (moved_x, moved_v1) = compare_densities(width)
broad_overlap, broad_z, (broad_moved_x, _) = compare_densities(broad_width)
for z_pair in (grid_z, broad_z):
    assert abs(z_pair[0]) < 1e-6 and abs(z_pair[1]) < 1e-6
assert abs(grid_z[2] - static_dz) < 1e-5
assert 0 < moved_x <= moved_bound(overlap) + 1e-6
assert 0 < broad_moved_x <= moved_bound(broad_overlap) + 1e-6
assert abs(moved_v1 - 0.5) < 5 * overlap
assert moved_x < 0.1 * moved_v1

# --- vibronic reduction, with a vanishing trigonal field as selector ---
huang = EJT / HW
K = np.exp(-1.5 * huang)
energy0, vec0, nph = vibronic(EJT, -1e-5)
v1_small = mean(z_op, vec0[:, nph], nph)
v1p_small = 0.5 * sum(mean(z_op, vec0[:, nph + k], nph) for k in (1, 2))
vacuum_weight = float(np.sum(vec0[:, nph].reshape(4, nph)[1:, 0] ** 2))
assert abs(v1_small - 2 * L * K / 3) < 1e-3 * L
assert abs(v1p_small + L * K / 3) < 1e-3 * L
assert abs(vacuum_weight - np.exp(-huang)) < 1e-3
assert abs(energy0[nph] - energy0[0] - ZPL) < 1e-4

# --- full example with trigonal field ---
energy, vec, nph = vibronic(EJT, ETA)
z_ground = mean(z_op, vec[:, 0], nph)
z_excited = mean(z_op, vec[:, nph], nph)
dz = z_excited - z_ground
splitting = energy[nph + 1] - energy[nph]
assert abs(energy[nph + 2] - energy[nph + 1]) < 1e-9 < splitting
assert abs(mean(perp_op, vec[:, nph], nph)) < 1e-8
assert abs(centroid_change(EJT, ETA, nmax=16) - dz) < 1e-4 * L
dz_t2_only = centroid_change(EJT, ETA, zpl=1000.0)
elastic_part = dz_t2_only - 2 * L * K / 3
admixture_part = dz - dz_t2_only
assert elastic_part > 0 > admixture_part


def line_energy(field):
    e, _, n = vibronic(EJT, ETA, field=field)
    return e[n] - e[0]


small = 1e-5
slope = (line_energy(small) - line_energy(-small)) / (2 * small)
assert abs(slope - dz) < 1e-4 * L
plus, minus = line_energy(FIELD), line_energy(-FIELD)
linear_shift = (plus - minus) / 2
quadratic_shift = (plus + minus) / 2 - (energy[nph] - energy[0])

scan_ejt = [0.0, 0.03, 0.06, 0.09]
scan = [centroid_change(e, ETA) for e in scan_ejt]
assert all(a > b > 0 for a, b in zip(scan, scan[1:]))
assert dz < 0.35 * static_dz

# --- control: equal Jahn-Teller energy, but trigonal t2 modes ---
quanta3, coords3 = phonon_space(3, 11)
n3 = len(quanta3)
h3 = np.kron(np.eye(3), np.diag(HW * quanta3))
coupling = np.sqrt(1.5 * EJT * HW)
for m in range(3):
    pair = np.zeros((3, 3))
    i, j = [k for k in range(3) if k != m]
    pair[i, j] = pair[j, i] = 1
    h3 -= coupling * np.kron(pair, coords3[m])
e3, v3 = eigh(h3, subset_by_index=[0, 3])
assert e3[2] - e3[0] < 1e-8 < e3[3] - e3[2]
triplet = v3[:, :3].reshape(3, n3, 3)
z_triplet = np.einsum("ipa,ij,jpb->ab", triplet, z_op[1:, 1:], triplet)
K_trigonal = np.linalg.eigvalsh(z_triplet)[-1] / static_dz
assert K_trigonal > 0.5 and K_trigonal > 4 * K

debye = 1e-21 / const.c
to_debye = const.e * 1e-9 / debye
to_ghz = const.e * 1e-9 * 1e6 / const.h / 1e9
kT = const.k * TEMPERATURE / const.e
thermal = 2 * np.exp(-splitting / kT)
field_mv_cm = FIELD * 1e9 / 1e8

print(f"vacancy-carbon distance L: {L:.3f} nm")
print(f"zero-phonon energy (at eta=0): {ZPL:.2f} eV")
print(f"phonon energy: {HW*1e3:.0f} meV; E_JT: {EJT*1e3:.0f} meV")
print(f"axial site energy eta: {ETA*1e3:.0f} meV")
print(f"hopping t: {hop:.4f} eV; vertical gap 4t: {4*hop:.2f} eV")
print(f"static centroid change 2L/3: {static_dz:.4f} nm")
print(f"static dipole change, magnitude: {static_dz*to_debye:.2f} D")
print(f"eta for static cancellation: {-2*hop:.3f} eV")
print(f"V1-V1' splitting it would imply for equal hoppings t: {balance_split:.3f} eV")
print(f"Gaussian lobe width: {width:.2f} nm; overlap: {overlap:.5f}")
print(f"grid centroid, a1: {abs(grid_z[0]):.4f} nm")
print(f"grid centroid, cubic t2: {abs(grid_z[1]):.4f} nm")
print(f"grid centroid, static V1 orbital: {grid_z[2]:.4f} nm")
print(f"charge rearranged, a1 to cubic t2: {moved_x:.4f} e")
print(f"overlap bound on that charge: {moved_bound(overlap):.4f} e")
print(f"charge rearranged, a1 to static V1: {moved_v1:.3f} e")
print(f"broad lobes {broad_width:.2f} nm: overlap {broad_overlap:.3f}")
print(f"broad lobes, a1 to cubic t2: {broad_moved_x:.3f} e")
print(f"broad lobes, cubic t2 centroid: {abs(broad_z[1]):.4f} nm")
print(f"Huang-Rhys factor of e mode: {huang:.2f}")
print(f"e-mode zero-phonon weight: {vacuum_weight:.4f}")
print(f"reduction factor K: {K:.4f}")
print(f"V1 centroid, eta->0: {v1_small:.5f} nm")
print(f"V1' mean centroid, eta->0: {v1p_small:.5f} nm")
print(f"interference part 2LK/3: {2*L*K/3:.5f} nm")
print(f"elastic polarization part: {elastic_part:.5f} nm")
print(f"a1 admixture part: {admixture_part:.5f} nm")
print(f"ground centroid with eta: {z_ground:.5f} nm")
print(f"V1 excited centroid with eta: {z_excited:.5f} nm")
print(f"total centroid change: {dz:.5f} nm")
print(f"total dipole change, magnitude: {dz*to_debye:.3f} D")
print(f"dipole ratio, static without eta / vibronic with eta: {static_dz/dz:.2f}")
print(f"V1-V1' splitting: {splitting*1e3:.3f} meV")
print(f"linear Stark slope: {dz*to_ghz:.3f} GHz per MV/m")
print(f"static-model slope: {static_dz*to_ghz:.2f} GHz per MV/m")
print(f"applied field: {field_mv_cm:.2f} MV/cm")
print(f"odd (linear) shift at this field: {linear_shift*1e3:.4f} meV")
print(f"even (quadratic) shift: {quadratic_shift*1e3:.5f} meV")
for e_value, z_value in zip(scan_ejt, scan):
    print(f"scan E_JT={e_value*1e3:.0f} meV: dz={z_value:.5f} nm")
print(f"control, t2-mode reduction factor: {K_trigonal:.3f}")
print(f"Lorentz factor, rough eps={EPS_STATIC:.0f}: {(EPS_STATIC+2)/3:.1f}")
print(f"V1'/V1 population at {TEMPERATURE:.0f} K: {thermal:.2e}")
print(f"field / rough breakdown field {BREAKDOWN:.0f} MV/cm: "
      f"{field_mv_cm/BREAKDOWN:.3f}")
print("OK")
```

It prints:

```
vacancy-carbon distance L: 0.205 nm
zero-phonon energy (at eta=0): 1.44 eV
phonon energy: 60 meV; E_JT: 90 meV
axial site energy eta: -50 meV
hopping t: 0.3825 eV; vertical gap 4t: 1.53 eV
static centroid change 2L/3: 0.1367 nm
static dipole change, magnitude: 6.56 D
eta for static cancellation: -0.765 eV
V1-V1' splitting it would imply for equal hoppings t: 0.485 eV
Gaussian lobe width: 0.07 nm; overlap: 0.00329
grid centroid, a1: 0.0000 nm
grid centroid, cubic t2: 0.0000 nm
grid centroid, static V1 orbital: 0.1367 nm
charge rearranged, a1 to cubic t2: 0.0110 e
overlap bound on that charge: 0.0131 e
charge rearranged, a1 to static V1: 0.500 e
broad lobes 0.12 nm: overlap 0.143
broad lobes, a1 to cubic t2: 0.243 e
broad lobes, cubic t2 centroid: 0.0000 nm
Huang-Rhys factor of e mode: 1.50
e-mode zero-phonon weight: 0.2231
reduction factor K: 0.1054
V1 centroid, eta->0: 0.01441 nm
V1' mean centroid, eta->0: -0.00720 nm
interference part 2LK/3: 0.01440 nm
elastic polarization part: 0.02137 nm
a1 admixture part: -0.00552 nm
ground centroid with eta: 0.00344 nm
V1 excited centroid with eta: 0.03370 nm
total centroid change: 0.03026 nm
total dipole change, magnitude: 1.453 D
dipole ratio, static without eta / vibronic with eta: 4.52
V1-V1' splitting: 4.367 meV
linear Stark slope: 7.316 GHz per MV/m
static-model slope: 33.05 GHz per MV/m
applied field: 0.10 MV/cm
odd (linear) shift at this field: 0.3026 meV
even (quadratic) shift: -0.00465 meV
scan E_JT=0 meV: dz=0.12936 nm
scan E_JT=30 meV: dz=0.09032 nm
scan E_JT=60 meV: dz=0.05506 nm
scan E_JT=90 meV: dz=0.03026 nm
control, t2-mode reduction factor: 0.679
Lorentz factor, rough eps=10: 4.0
V1'/V1 population at 10 K: 1.26e-02
field / rough breakdown field 3 MV/cm: 0.033
OK
```
